Site Competition and the Carbon Dependence of N and Al in SiC

**1. The choice of chemical potentials**

A supercell calculation of a dopant in silicon carbide gives energies of crystals with different numbers of atoms of each element. Before these become a formation energy, and then a concentration, one must decide where the exchanged atoms go: to a carbon-rich or a silicon-rich environment. If the supplies of both dopants are held fixed, no single choice gives the best incorporation of both nitrogen and aluminium. Nitrogen, a donor, mainly replaces carbon; aluminium, an acceptor, mainly replaces silicon. At fixed supplies, conditions that favour one therefore oppose the other. The size of the effect depends on whether the Fermi level is also held fixed.

Let μ_C and μ_Si be the chemical potentials of carbon and silicon, measured from graphite and from elemental silicon in its stable form at temperature T. The dopant potentials μ_N and μ_Al are measured from the chosen supply. All energies of occupied sites below are free energies at T, so they may include vibrations. Interactions between defects are neglected.

**2. Competition on one site**

Each site of sublattice s, where s is C or Si, holds one species X or is vacant. If ε_s(X) is the energy of that occupation, exchange with the reservoirs gives it the grand-canonical weight

w_s(X) = exp{−[ε_s(X) − μ_X]/kT}. (1)

For a vacancy no atom is supplied, so μ_X = 0. The probability θ_s(X) is this weight divided by the sum of weights for the site. That sum cancels in a ratio of two occupations of the same sublattice. For nitrogen against carbon,

θ_C(N)/θ_C(C) = exp{−[ε_C(N) − ε_C(C) − μ_N + μ_C]/kT}. (2)

The sign of μ_C is positive inside the bracket because the carbon atom displaced by nitrogen is returned to the reservoir. A higher μ_C makes that return more costly. For aluminium against silicon,

θ_Si(Al)/θ_Si(Si) = exp{−[ε_Si(Al) − ε_Si(Si) − μ_Al + μ_Si]/kT}. (3)

Equation (3) contains μ_Si but not μ_C. When defects are dilute, site competition alone therefore does not make aluminium respond to carbon. A link between the two host potentials is needed.

**3. The link between carbon and silicon**

The crystal can grow or dissolve by whole SiC pairs. Let z_C and z_Si be the sums of the weights (1) on the two kinds of site. For M pairs of independent sites the partition function is (z_C z_Si)^M, and the grand potential is

Ω(M) = −M kT ln(z_C z_Si). (4)

Equilibrium with respect to adding pairs requires dΩ/dM = 0, hence z_C z_Si = 1. Write R_C for the sum of all non-host weights on a carbon site divided by its host weight, and R_Si for the same ratio on a silicon site. Then z_C = w_C(C)(1 + R_C) and z_Si = w_Si(Si)(1 + R_Si). With

g = ε_C(C) + ε_Si(Si), (5)

the condition z_C z_Si = 1 becomes

exp[(μ_C + μ_Si − g)/kT] (1 + R_C)(1 + R_Si) = 1,

μ_C + μ_Si = g − kT ln[(1 + R_C)(1 + R_Si)]. (6)

Here g is the formation free energy of one SiC pair from the elements and is negative. When defects are dilute, R_C and R_Si are much smaller than one. To leading order,

μ_C + μ_Si = g, dμ_Si = −dμ_C. (7)

Graphite does not precipitate if μ_C ≤ 0, and elemental silicon does not precipitate if μ_Si ≤ 0. Equation (7) turns the second condition into μ_C ≥ g. The allowed range is thus

g ≤ μ_C ≤ 0, (8)

with the silicon-rich limit on the left and the carbon-rich limit on the right.

**4. The opposite slopes**

In the dilute regime θ_C(C) and θ_Si(Si) are close to one. Define the formation energies at the carbon-rich limit by

E_D = ε_C(N) − ε_C(C) − μ_N,
E_A = ε_Si(Al) − ε_Si(Si) − μ_Al + g. (9)

The term g in E_A comes from setting μ_Si = g when μ_C = 0. Using μ_Si = g − μ_C in (3), and multiplying by the density N_s of sites on one sublattice, gives

[N] = N_s exp[−(E_D + μ_C)/kT],
[Al] = N_s exp[−(E_A − μ_C)/kT]. (10)

Let x = μ_C/kT, varied at constant T. If the supplies and the Fermi level are fixed, E_D and E_A are constants, and

d ln[N]/dx = −1, d ln[Al]/dx = +1. (11)

Since exp(x) is the carbon activity relative to graphite, nitrogen varies inversely with this activity and aluminium in proportion to it.

The same result can be read through vacancies. Equation (1) gives θ_C(V)/θ_C(C) a factor exp(−x) and, together with the link (7), gives θ_Si(V)/θ_Si(Si) a factor exp(+x). More carbon leaves fewer carbon vacancies for nitrogen and more silicon vacancies for aluminium. The ratio of nitrogen to carbon vacancies does not depend on x at fixed Fermi level and nitrogen supply, so filling a vacancy and replacing a carbon atom directly lead to the same equilibrium law.

These statements were tested by summing over every occupation of two carbon and two silicon sites, with vacancies, antisites and dopants on either sublattice allowed. The numerical slopes were −1.00 for nitrogen and +1.00 for aluminium. When μ_Si was held fixed by hand, the aluminium slope vanished to the printed precision. This confirms that the link (7) carries the carbon dependence to the silicon sublattice.

**5. Two ways to change the fixed-Fermi-level law**

*Weak site preference.* Suppose that one dopant occupies both sublattices, with total concentration c = c_C + c_Si. At fixed Fermi level and supply, c_C has slope −1 and c_Si has slope +1. Therefore

d ln c/dx = (−c_C + c_Si)/(c_C + c_Si) = f_Si − f_C, (12)

where f_C and f_Si are the fractions of the dopant on the two sublattices. The nitrogen trend is negative while more than half of the nitrogen is on carbon sites. It changes sign when the fractions are equal.

In a deliberately altered model with weak nitrogen site preference, the fraction on silicon sites is 0.003 at μ_C = −0.60 eV and 0.874 at μ_C = 0. The slopes are −0.99 and +0.75. The second follows from (12) as 0.8737 − 0.1263 ≈ 0.747, in agreement with the numerical derivative. Site preference must therefore be checked across the whole range (8), since the relative cost of the two sites itself changes with μ_C.

*A supply pinned by a second phase.* If μ_N varies with μ_C, E_D in (9) is no longer constant. Differentiating (10) then gives

d ln[N]/dx = −1 + dμ_N/dμ_C. (13)

For nitrogen supplied at the limit of coexistence with Si₃N₄, the sum 3μ_Si + 4μ_N is constant at fixed T. With (7),

−3 dμ_C + 4 dμ_N = 0, dμ_N/dμ_C = 3/4. (14)

Equation (13) gives a slope of −1/4. For aluminium the corresponding expression is +1 + dμ_Al/dμ_C. Coexistence with Al₄C₃ keeps 4μ_Al + 3μ_C constant, so dμ_Al/dμ_C = −3/4 and the slope is +1/4. At fixed Fermi level the signs survive, but the trend in the solubility limit is four times weaker on a logarithmic scale than the trend at fixed supply. The enumeration gives −0.25 and +0.25. Each slope holds only where the named phase is the first to precipitate. The formation free energy of Al₄C₃ from liquid aluminium and graphite near 1800 K is roughly −1 eV per formula unit, so coexistence with it would put μ_Al above that of elemental aluminium once μ_C falls below about −0.3 eV; on the silicon-rich side another phase sets the limit and the slope differs. The signs are also not guaranteed once the Fermi level responds, as Section 8 shows. A calculation must therefore say whether it fixes the dopant supply or places it at a precipitation limit.

**6. The Fermi level responds**

We return to fixed supplies and strong site preference. Let D be the concentration of ionised nitrogen donors and A that of ionised aluminium acceptors. Full ionisation is assumed. Let E_F be the Fermi level, E_i its intrinsic value, and φ = (E_F − E_i)/kT. From here on E_D and E_A refer to the ionised dopants at φ = 0.

Forming a positive donor gives an electron to the Fermi reservoir and adds E_F − E_i to its formation energy. Forming a negative acceptor takes an electron from that reservoir and subtracts the same amount. Thus

D = D₀ exp(−x − φ), A = A₀ exp(x + φ), (15)

with D₀ = N_s exp(−E_D/kT) and A₀ = N_s exp(−E_A/kT). For nondegenerate electrons and holes with intrinsic density n_i,

n = n_i exp(φ), p = n_i exp(−φ). (16)

If charged native defects are negligible, neutrality reads

D + p = A + n. (17)

Insert (15) and (16), then multiply both sides by exp(φ):

D₀ exp(−x) + n_i = [A₀ exp(x) + n_i] exp(2φ),

exp(2φ) = [n_i + D₀ exp(−x)]/[n_i + A₀ exp(x)]. (18)

Take the logarithm and differentiate with respect to x:

2 dφ/dx = −D₀ exp(−x)/[n_i + D₀ exp(−x)] − A₀ exp(x)/[n_i + A₀ exp(x)].

Multiplying numerator and denominator of the first fraction by exp(−φ) gives D/(p + D). Multiplying those of the second by exp(φ) gives A/(n + A). By (17) the two denominators are equal, and each is half of n + p + D + A. Hence

dφ/dx = −(D + A)/(n + p + D + A). (19)

The Fermi level falls as the crystal becomes richer in carbon. From (15), d ln D/dx = −1 − dφ/dx and d ln A/dx = 1 + dφ/dx. Substitution of (19) gives

d ln D/dx = −s, d ln A/dx = +s,
s = (n + p)/(n + p + D + A). (20)

Since 0 < s < 1 when dopants are present, the opposite signs survive, while the response is weaker than in (11). The reason is feedback: extra donors raise the Fermi level, which makes further donors more costly, while extra acceptors lower it, which makes further acceptors more costly.

The factors involving x and φ cancel in the product

D A = D₀ A₀. (21)

At fixed temperature and supplies, if a change of μ_C multiplies one ionised dopant concentration by some factor, it therefore divides the other by the same factor.

**7. Limits of the feedback**

For very light doping, D + A is small compared with n + p, and s tends to 1. The fixed-Fermi-level law is recovered because the carriers are then intrinsic.

For nitrogen alone, A = 0 and neutrality gives D = n − p. Equation (20) becomes

s = (n + p)/(2n) = (1 + p/n)/2. (22)

Strong doping makes p/n small and s tends to 1/2, so nitrogen varies as the inverse square root of the carbon activity. For aluminium alone, n and p exchange places in (22), and strong doping gives a square-root increase. These square-root laws describe the ionised dopants in a nondegenerate crystal. At the highest doping a sizeable part of the dopant is neutral and keeps the slope ∓1, so the slope of the total concentration lies between 1/2 and 1 in magnitude. A rough estimate for 4H-SiC at 1800 K, with levels 0.09 eV (N) and 0.20 eV (Al) from the band edges and degeneracy factors 2 and 4, gives total slopes of magnitude about 0.55 and 0.6 at 10¹⁹ cm⁻³ and about 0.7 and 0.8 at 10²⁰ cm⁻³.

With both dopants, let P = √(DA), which is constant by (21). The identity (D + A)² = (D − A)² + 4P², together with D − A = n − p = 2n_i sinh φ, gives

D + A = 2√(P² + n_i² sinh²φ).

Also n + p = 2n_i cosh φ. Setting r = (D + A)/(n + p), we find

s = 1/(1 + r), r² = (P²/n_i² + sinh²φ)/(1 + sinh²φ). (23)

If P > n_i, r is largest at φ = 0, where r = P/n_i, and falls towards 1 for large |φ|. The response is then weakest at full compensation, where s = n_i/(n_i + P), and approaches 1/2 far from it. Compensation suppresses the response because few mobile carriers remain compared with the charged dopants: a small change in D − A then needs a large shift of φ.

At full compensation D = A, so n = p and φ = 0. Equation (15) then requires E_D + μ_C = E_A − μ_C, or

μ_C = (E_A − E_D)/2. (24)

By (19), the crystal is n-type on the silicon-rich side of this point and p-type on the carbon-rich side. The change of type is reached only if (24) lies inside the range (8).

**8. A worked case**

Take round model parameters, which are not computed or measured properties of SiC: T = 1800 K, g = −0.60 eV, N_s = 5.0 × 10²² cm⁻³, n_i = 1.0 × 10¹⁷ cm⁻³, E_D = 1.90 eV and E_A = 1.50 eV. Here kT = 0.1551 eV. The carbon activity changes across the allowed range by exp(0.60/0.1551) ≈ 48.

First hold the Fermi level at its intrinsic value. At the silicon-rich limit, (10) gives

[N] = 5.0 × 10²² exp[−(1.90 − 0.60)/0.1551] ≈ 1.15 × 10¹⁹ cm⁻³.

At the carbon-rich limit it is 2.39 × 10¹⁷ cm⁻³, lower by the full factor of 48. Aluminium rises by the same factor, from 6.60 × 10¹⁶ to 3.16 × 10¹⁸ cm⁻³.

Now impose neutrality with both dopants present. At the silicon-rich limit the fixed-level values above are D₀ exp(−x) and A₀ exp(x), so (18) gives

exp(2φ) = (0.010 + 1.146) × 10¹⁹/[(1.0000 + 0.6595) × 10¹⁷] ≈ 69.7.

Thus exp(φ) ≈ 8.346 and E_F − E_i ≈ 0.33 eV. Equation (15) gives

D ≈ 1.146 × 10¹⁹/8.346 ≈ 1.37 × 10¹⁸ cm⁻³,
A ≈ 6.595 × 10¹⁶ × 8.346 ≈ 5.50 × 10¹⁷ cm⁻³.

The carriers are n = 8.35 × 10¹⁷ and p = 1.20 × 10¹⁶ cm⁻³. In units of 10¹⁷ cm⁻³, (20) becomes

s = (8.35 + 0.12)/(8.35 + 0.12 + 13.73 + 5.50) ≈ 0.31.

At the carbon-rich limit D = 7.42 × 10¹⁷ and A = 1.02 × 10¹⁸ cm⁻³. Nitrogen has fallen to 0.54 of its silicon-rich value, and aluminium has risen by a factor of 1.85. These factors are reciprocal, as (21) requires, and far smaller than 48. A calculation at fixed intrinsic Fermi level would give the right directions but greatly overstate the changes in this model.

The change of type lies at (1.50 − 1.90)/2 = −0.20 eV. There both dopants have concentration 8.69 × 10¹⁷ cm⁻³, and s = 1.00/(1.00 + 8.69) ≈ 0.10, the minimum predicted by (23). If nitrogen were instead pinned by Si₃N₄, D would vary as exp(−x/4 − φ) and the steps leading to (19) would give dφ/dx = −(D/4 + A)/(n + p + D + A). At the same concentrations this is −0.56, so d ln D/dx = −0.25 + 0.56 = +0.31: the nitrogen trend is reversed.

Co-doping also raises incorporation. At the silicon-rich limit aluminium alone reaches 5.12 × 10¹⁶ cm⁻³, but with nitrogen present it reaches 5.50 × 10¹⁷ cm⁻³. The donors have raised the Fermi level and made negative acceptors cheaper. Nitrogen gains less, from 1.07 × 10¹⁸ to 1.37 × 10¹⁸ cm⁻³.

Numerical solutions of (17), followed by finite differences, tested the slopes (20), the product (21) and the crossover (24). The values are collected in the numerical output.

**9. Use in a calculation**

For fixed supplies, clear site preference and negligible charged native defects, silicon-rich conditions favour nitrogen and carbon-rich conditions favour aluminium. Concentrations require a further step: the Fermi level must be solved together with the defect populations. If charged vacancies or other native defects carry appreciable charge, they must be added to (17), and (20) no longer applies as written. Even the signs can then change: a singly charged silicon antisite donor varies as exp(−2x − φ), and if it alone balances the aluminium acceptors, neutrality gives dφ/dx = −3/2 and d ln A/dx = −1/2. Incomplete ionisation likewise requires the neutral dopants to be counted separately. Their concentrations contain no φ and keep the slopes ∓1.

The variable here is μ_C, not the carbon-to-silicon ratio of the gas entering a reactor. Converting one into the other needs a model of the gas and the surface. If growth buries dopants before they can exchange with the reservoirs, the equilibrium concentrations derived here need not be reached.

Numbers as computed

```
Temperature: 1800 K; kT: 0.15511 eV
SiC pair formation free energy g: -0.60 eV
Sites per sublattice: 5.00e+22 cm^-3
Intrinsic carrier density: 1.00e+17 cm^-3
Formation energies at mu_C=0: N 1.90, Al 1.50 eV
Full-range carbon activity ratio: 47.85 (no unit)
Slopes are d ln(concentration)/d(mu_C/kT), no unit
Enumerated slopes, fixed Fermi level: N -1.0000, Al 1.0000
Al slope with mu_Si held fixed: 0.0000
Precipitate-limited slopes: N -0.2499, Al 0.2500
Fixed intrinsic Fermi level (eV; cm^-3):
  mu_C=-0.60: N=1.146e+19, Al=6.595e+16
  mu_C=0.00: N=2.394e+17, Al=3.156e+18
One dopant alone, with neutrality (eV; cm^-3; slope):
  N, mu_C=-0.60: 1.066e+18; -0.5043
  N, mu_C=0.00: 1.300e+17; -0.6473
  Al, mu_C=-0.60: 5.120e+16; 0.8013
  Al, mu_C=0.00: 5.531e+17; 0.5154
Strong N-only doping, n_i=1e13 cm^-3: slope -0.5000
Both dopants, with neutrality (eV; cm^-3):
  mu_C=-0.60: N=1.373e+18, Al=5.504e+17
    n=8.346e+17, p=1.198e+16; E_F-E_i=0.3291 eV; s=0.3056
  mu_C=-0.40: N=1.019e+18, Al=7.416e+17
    n=3.097e+17, p=3.229e+16; E_F-E_i=0.1754 eV; s=0.1627
  mu_C=-0.20: N=8.693e+17, Al=8.693e+17
    n=1.000e+17, p=1.000e+17; E_F-E_i=-0.0000 eV; s=0.1032
  mu_C=0.00: N=7.416e+17, Al=1.019e+18
    n=3.229e+16, p=3.097e+17; E_F-E_i=-0.1754 eV; s=0.1627
N ratio, C-rich/Si-rich: 0.5401
Al ratio, C-rich/Si-rich: 1.8514
Square root of N*Al product: 8.693e+17 cm^-3
n-type to p-type crossover: mu_C=-0.2000 eV
Weak N site preference (eV; fraction on Si sites; total slope):
  mu_C=-0.60: 0.0030; -0.9937
  mu_C=-0.30: 0.1263; -0.7474
  mu_C=0.00: 0.8737; 0.7473
```
